# Spin density, total spin and the isotropic hyperfine constant, part 1

(Sections cited here and not found follow in the second part.)

For the hydrogen atom I get the isotropic hyperfine constant by multiplying the electron density at the proton, \(1/\pi\) bohr\(^{-3}\), by \(K = 4469.88\) MHz bohr\(^3\). That gives 1422.8 MHz, which is the right size. I took from this the rule \(A = K\rho_s(\mathbf R)\), with \(\rho_s=\rho_\alpha-\rho_\beta\) the spin density at the nucleus.

I have now applied the rule to a high-spin state. The system is a hypothetical linear chain of five hydrogen atoms, 4 bohr apart, in its lowest sextet, all five spins up. Full CI in a small basis gives \(\rho_s = 0.3129\) bohr\(^{-3}\) at the central proton, and my rule gives \(A = 1398.5\) MHz. This looked sensible at first, since the proton sits in what is nearly an ordinary 1s orbital. But when I put this \(A\) into \(A\,\mathbf S\cdot\mathbf I\) with \(S=5/2\), the zero-field splitting of the hyperfine levels comes out about three times that of a free hydrogen atom, although the proton still has only one electron near it.

Is \(A\) proportional to the spin density alone, or does the total spin enter? If it does, where does it come from, and which component \(M\) of the multiplet should the density be taken from?

# Answer

The total spin enters. The constant in the spin Hamiltonian \(A\,\mathbf S\cdot\mathbf I\) is

\[
A=\frac{K\,\rho_s(\mathbf R)}{2S},
\]

where \(\rho_s\) is the spin density of the component \(M=S\), normalised so that it integrates to \(2S\). Your rule is the case \(2S=1\). For a sextet it is too large by a factor of five, and your central proton has \(A=279.7\) MHz in your basis (about 300 MHz in a large one). The factor arises because the microscopic interaction contains the spins \(\mathbf s_i\) of the individual electrons, while the spin Hamiltonian contains the total spin \(\mathbf S\), and the translation from the first to the second is the Wigner-Eckart theorem.

The assumptions are these. The electronic Hamiltonian \(H_0\) is nonrelativistic and spin-free, so it commutes with \(\mathbf S=\sum_i\mathbf s_i\). The state of interest is a single multiplet \(|M\rangle\equiv|S,M\rangle\), \(M=-S,\dots,S\), with \(S>0\) and no orbital degeneracy, separated from all other electronic states by a gap much larger than the hyperfine energy. The nucleus is a fixed point dipole at \(\mathbf R\). Hartree atomic units are used, with main results also in MHz.

## The contact operator

In atomic units \(\hbar=e=m_e=4\pi\varepsilon_0=1\) and \(c=1/\alpha\). From \(\mu_0\varepsilon_0c^2=1\) follows \(\mu_0/4\pi=1/(4\pi\varepsilon_0c^2)=\alpha^2\). The Bohr magneton is \(1/2\) and the nuclear magneton is \(1/(2m_p)\), with \(m_p\) the proton mass in electron masses. The nuclear moment is \(\boldsymbol\mu=g_N\mathbf I/(2m_p)\) and the electron moment is \(-(g_e/2)\mathbf s\), with \(g_e\) taken positive.

Put the nucleus at the origin and write \(\mathbf n=\mathbf r/r\). The vector potential of the dipole is \(\alpha^2\boldsymbol\mu\times\mathbf n/r^2\). For constant \(\boldsymbol\mu\) one has \(\nabla\times(\boldsymbol\mu/r)=\nabla(1/r)\times\boldsymbol\mu=-(\mathbf n/r^2)\times\boldsymbol\mu=\boldsymbol\mu\times\mathbf n/r^2\), so the potential is itself a curl, and the identity \(\nabla\times\nabla\times\mathbf u=\nabla(\nabla\cdot\mathbf u)-\nabla^2\mathbf u\) gives the field

\[
B_a=\alpha^2\sum_b T_{ab}\,\mu_b,\qquad T_{ab}=\partial_a\partial_b\frac1r-\delta_{ab}\nabla^2\frac1r .
\]

The derivatives are meant as distributions. The trace is \(\sum_aT_{aa}=(1-3)\nabla^2(1/r)=8\pi\delta(\mathbf r)\), because \(\nabla^2(1/r)=-4\pi\delta(\mathbf r)\). Splitting \(T\) into one third of its trace times the unit matrix and a traceless remainder,

\[
T_{ab}=\frac{8\pi}{3}\delta(\mathbf r)\,\delta_{ab}+t_{ab}(\mathbf r),\qquad t_{ab}=\Big(\partial_a\partial_b-\tfrac13\delta_{ab}\nabla^2\Big)\frac1r .
\]

The first part is isotropic and gives the Fermi contact term. The second gives the dipolar tensor, which does not contribute to the isotropic constant because its trace is zero.

The coefficient \(8\pi/3\) can be confirmed without delta functions. For a spherical density \(\rho(r)\) and \(\mathbf u=\boldsymbol\mu\times\mathbf n/r^2\), the rule \(\nabla\times(\rho\mathbf u)=\rho\nabla\times\mathbf u+\nabla\rho\times\mathbf u\), integrated over all space, gives \(\int\rho\,\nabla\times\mathbf u=-\int\nabla\rho\times\mathbf u\). This step needs a \(\mathbf u\) without a singularity, so first smear the dipole over a small sphere: \(\int\nabla\times(\rho\mathbf u)\) is then a surface term at infinity and vanishes, and on the right side the point limit can be taken because \(1/r^2\) is integrable in three dimensions. The part \(t_{ab}\) contributes nothing, since its average over a spherical \(\rho\) is an isotropic traceless tensor and hence zero, so the result is the contact term alone. With \(\nabla\rho=\rho'(r)\mathbf n\) the factor \(r^2\) of the volume element cancels against \(1/r^2\), and

\[
-\int_0^\infty\!\rho'(r)\,dr\int d\Omega\;\mathbf n\times(\boldsymbol\mu\times\mathbf n)=\rho(0)\int d\Omega\,[\boldsymbol\mu-\mathbf n(\mathbf n\cdot\boldsymbol\mu)]=\rho(0)\,4\pi\Big(1-\frac13\Big)\boldsymbol\mu ,
\]

since the angular average of \(n_an_b\) is \(\delta_{ab}/3\). Evaluating this integral by quadrature for a 1s density, and dividing by \(\rho(0)\) and the size of the moment, gives 8.377580, equal to \(8\pi/3\).

The energy of the electron moment in the field is \(-(-\tfrac{g_e}{2}\mathbf s)\cdot\mathbf B=+\tfrac{g_e}{2}\mathbf s\cdot\mathbf B\). Keeping the contact part, summing over electrons and moving the nucleus to \(\mathbf R\),

\[
H_{\rm FC}=K\,\mathbf V\cdot\mathbf I,\qquad \mathbf V=\sum_i\delta(\mathbf r_i-\mathbf R)\,\mathbf s_i,\qquad K=\frac{g_e}{2}\,\alpha^2\,\frac{8\pi}{3}\,\frac{g_N}{2m_p}=\frac{2\pi}{3}\,\frac{\alpha^2g_eg_N}{m_p}.
\]

For a proton,

\[
K=\frac{2\pi}{3}\,\frac{(7.297353\times10^{-3})^2\times2.002319\times5.585695}{1836.1527}=6.79346\times10^{-7}\ E_h\,\text{bohr}^3 ,
\]

which is your 4469.88 MHz bohr\(^3\).

The coupling of the nuclear moment to the orbital motion, a term of the form \(\sum_i f(r_i)\,\mathbf l_i\cdot\mathbf I\), has been left out because it vanishes in first order here. It commutes with \(\mathbf S\), so it has one and the same value in all components \(M\). The state \(|S\rangle\) is a nondegenerate eigenfunction of the real operator \(H_0\) in its \(M\) sector and can be chosen real, and the expectation value of a Hermitian operator that is \(-i\) times a real operator is both real and purely imaginary in a real state, hence zero.

## Why the rule works for one electron

For one electron the states are \(\varphi(\mathbf r)\chi_M\), space and spin factorise, and \(\mathbf V\) becomes \(|\varphi(\mathbf R)|^2\,\mathbf s\). The electron spin is the total spin, so \(H_{\rm FC}=K|\varphi(\mathbf R)|^2\,\mathbf S\cdot\mathbf I\), and \(|\varphi(\mathbf R)|^2\) is the spin density of the \(M=\tfrac12\) state. For hydrogen this constant is \(a=K/\pi=2.16243\times10^{-7}\,E_h\), or 1422.81 MHz. The step that does not carry over is \(\mathbf s=\mathbf S\). For \(N\) electrons each \(\mathbf s_i\) in \(\mathbf V\) is tied to its own coordinate, and \(\mathbf S\) cannot be factored out of the sum.

## The effective operator inside the multiplet

Let \(P=\sum_M|M\rangle\langle M|\). First-order degenerate perturbation theory in the space of the products \(|M\rangle|m_I\rangle\) requires the matrix of \(H_{\rm FC}\) in that space, which is \(K\sum_a(PV_aP)\,I_a\). The task is to find \(\mathbf U=P\mathbf VP\). It costs nothing to replace the delta function by any real spatial function or Hermitian spatial one-electron operator \(w\), so let \(\mathbf V=\sum_jw(\mathbf r_j)\mathbf s_j\).

The operator \(\mathbf V\) is a vector under spin rotations. Spins of different electrons commute, and \(w\) commutes with all spins, so

\[
[S_a,V_b]=\sum_{i,j}w(\mathbf r_j)[s_{ia},s_{jb}]=\sum_jw(\mathbf r_j)\,i\varepsilon_{abc}s_{jc}=i\varepsilon_{abc}V_c .
\]

The components of \(\mathbf S\) map the multiplet into itself and, being Hermitian, also map its orthogonal complement into itself, so \([P,S_a]=0\). Then \([S_a,PV_bP]=P[S_a,V_b]P\), and \(\mathbf U\) obeys the same relations, \([S_a,U_b]=i\varepsilon_{abc}U_c\). With \(S_\pm=S_x\pm iS_y\) and \(U_\pm=U_x\pm iU_y\), four combinations are needed. Using \([S_x,U_x]=[S_y,U_y]=0\),

\[
[S_z,U_+]=iU_y+i(-iU_x)=U_+ ,
\]
\[
[S_+,U_+]=i[S_x,U_y]+i[S_y,U_x]=i(iU_z)+i(-iU_z)=0 ,
\]
\[
[S_-,U_+]=i[S_x,U_y]-i[S_y,U_x]=i(iU_z)-i(-iU_z)=-2U_z ,
\]
\[
[S_-,U_z]=[S_x,U_z]-i[S_y,U_z]=-iU_y-i(iU_x)=U_- .
\]

The same four relations hold with \(\mathbf U\) replaced by \(\mathbf S\), since \(\mathbf S\) is the case \(w=1\).

The first relation, taken between \(\langle M'|\) and \(|M\rangle\), reads \((M'-M)\langle M'|U_+|M\rangle=\langle M'|U_+|M\rangle\), so the only elements that can be nonzero are \(u_M=\langle M+1|U_+|M\rangle\). The corresponding elements of \(S_+\) are, with the standard phases,

\[
\sigma_M=\langle M+1|S_+|M\rangle=\sqrt{S(S+1)-M(M+1)},
\]

and they are positive for \(-S\le M\le S-1\). Take the second relation between \(\langle M+2|\) and \(|M\rangle\). In each product the intermediate state can only be \(|M+1\rangle\), because \(U_+\) and \(S_+\) each raise \(M\) by one and stay inside the multiplet. This gives

\[
\sigma_{M+1}u_M-u_{M+1}\sigma_M=0,\qquad\text{so}\qquad\frac{u_{M+1}}{\sigma_{M+1}}=\frac{u_M}{\sigma_M}\equiv c .
\]

The ratio is the same for every rung of the ladder (for \(S=\tfrac12\) there is one rung and nothing to prove), and therefore \(U_+=c\,S_+P\). The third relation then gives \(U_z=-\tfrac12[S_-,U_+]=-\tfrac c2[S_-,S_+]P=c\,S_zP\), and the fourth gives \(U_-=[S_-,U_z]=c[S_-,S_z]P=c\,S_-P\). All three components are proportional to those of \(\mathbf S\) with one constant,

\[
P\mathbf VP=c\,\mathbf SP ,
\]

and \(c\) is real because \(U_z\) and \(S_z\) are Hermitian and \(S_zP\neq0\). This is the Wigner-Eckart theorem for a vector operator within one multiplet. It proves that the contact interaction has the form \(A\,\mathbf S\cdot\mathbf I\) in first order, with \(A=Kc\).

## Fixing the constant

One nonzero matrix element fixes \(c\). An electron contributes \(s_z=+\tfrac12\) when it is \(\alpha\) and \(-\tfrac12\) when it is \(\beta\), so for \(w=\delta(\mathbf r-\mathbf R)\)

\[
\langle M|V_z|M\rangle=\tfrac12\big[\rho_\alpha(\mathbf R)-\rho_\beta(\mathbf R)\big]=\tfrac12\rho_s^{(M)}(\mathbf R).
\]

The theorem says that the left side equals \(cM\). Hence

\[
\rho_s^{(M)}(\mathbf R)=2M\,c(\mathbf R),\qquad A=K\,\frac{\rho_s^{(M)}(\mathbf R)}{2M}\quad(M\neq0),\qquad A=K\,\frac{\rho_s^{(S)}(\mathbf R)}{2S}.
\]

This answers the last part of your question. Any component with \(M\neq0\) will do, and the divisor is \(2M=N_\alpha-N_\beta\) of the state whose density is used. The spin density is a property of one component and scales with \(M\). The constant \(A\) is a property of the multiplet and cannot depend on \(M\), so for \(A\neq0\) the product \(K\rho_s^{(M)}\) can equal it for one component at most. By the formula above that component is \(M=\tfrac12\), which exists only for half-integer \(S\).

Integrating over \(\mathbf R\) turns \(V_z\) into \(S_z\), so \(\int\rho_s^{(M)}=2M\) and \(\int c=1\). The function \(c(\mathbf R)\) is the spin density normalised to one: it tells what share of the total spin vector is found at \(\mathbf R\). It need not be positive everywhere. The sentence "\(A\) is \(K\) times the spin density" is true if it refers to this normalised function, and it is true for doublets, where the two normalisations coincide. With \(\rho_\alpha-\rho_\beta\) of the \(M=S\) state it gives \(2S\) times the correct value.

Because \(w\) was arbitrary, \(c[w]=\int w\,\rho_s^{(S)}/(2S)\) for any local \(w\). The dipolar interaction is \(\tfrac{g_e}{2}\alpha^2\tfrac{g_N}{2m_p}\sum_{ab}\sum_it_{ab}(\mathbf r_i-\mathbf R)s_{ia}I_b\), and applying the result to each \(w=t_{ab}\) shows that the dipolar tensor carries the same \(1/(2S)\).

## What is observable

For \(I=\tfrac12\) and no field, let \(\mathbf F=\mathbf S+\mathbf I\). Squaring gives \(\mathbf S\cdot\mathbf I=\tfrac12[F(F+1)-S(S+1)-\tfrac34]\). For \(F=S+\tfrac12\), \(F(F+1)=S^2+2S+\tfrac34\) and the bracket is \(S\). For \(F=S-\tfrac12\), \(F(F+1)=S^2-\tfrac14\) and the bracket is \(-S-1\). Therefore

\[
E(S+\tfrac12)=\frac{AS}{2},\qquad E(S-\tfrac12)=-\frac{A(S+1)}{2},\qquad \Delta E=A\big(S+\tfrac12\big).
\]

For a sextet the levels are \(5A/4\) (\(F=3\)) and \(-7A/4\) (\(F=2\)), and the splitting is \(3A\).

The upper level offers a direct check of the factor. The product \(|M=S\rangle|m_I=\tfrac12\rangle\) belongs to \(F=S+\tfrac12\). In it \(\langle I_x\rangle=\langle I_y\rangle=0\), so the microscopic operator gives \(K\langle V_z\rangle\langle I_z\rangle=K\cdot\tfrac12\rho_s\cdot\tfrac12=K\rho_s/4\). Setting this equal to \(AS/2\) gives \(A=K\rho_s/(2S)\) again. The spin density fixes the energy of the stretched state, and that energy is \(A\) times \(S\) times \(I\).

In a strong field the spin Hamiltonian is \(\omega S_z+A\,\mathbf S\cdot\mathbf I\) with \(\omega=g_e\mu_BB\gg|A|\). The nuclear Zeeman term is left out, since it depends only on \(m_I\) and drops out of transitions that conserve \(m_I\) in first order. Writing \(\mathbf S\cdot\mathbf I=S_zI_z+\tfrac12(S_+I_-+S_-I_+)\), the first-order energies are \(\omega M+AMm_I\), the lines \(M-1\to M\) lie at \(\omega+Am_I\), and each is a doublet of spacing \(A\). In second order \((M,+\tfrac12)\) couples to \((M+1,-\tfrac12)\), which lies \(\omega\) higher, through the element \(A\sigma_M/2\), and shifts by \(-A^2\sigma_M^2/4\omega\). The state \((M,-\tfrac12)\) couples to \((M-1,+\tfrac12)\), which lies \(\omega\) lower, and shifts by \(+A^2\sigma_{M-1}^2/4\omega\). For the central line \(-\tfrac12\to+\tfrac12\) of a half-integer spin with \(S\ge\tfrac32\), the values \(\sigma_{1/2}^2=\sigma_{-3/2}^2=S(S+1)-\tfrac34\) and \(\sigma_{-1/2}^2=S(S+1)+\tfrac14\) give a shift \(-(A^2/4\omega)(\sigma_{1/2}^2-\sigma_{-1/2}^2)=+A^2/4\omega\) for \(m_I=+\tfrac12\) and \((A^2/4\omega)(\sigma_{-1/2}^2-\sigma_{-3/2}^2)=+A^2/4\omega\) for \(m_I=-\tfrac12\). The shifts are equal, so the central doublet measures \(A\) up to terms of order \(A^3/\omega^2\).

The isotropic constant of an isolated multiplet is thus \(A=K\rho_s/(2S)\), with \(\rho_s\) taken from the \(M=S\) component, and the zero-field levels and the strong-field doublet follow from it. What remains is to test this on a five-site model and on the full CI chain, and to see where the formula needs care.

Numerical values quoted here were computed with a short program.
